# Mesh Step and Charge Balance in a Trigate Fin Poisson Solver

## A film on a line of nodes

Take an undoped silicon film between two gates. By symmetry one half is enough: silicon from $x=0$ to $x=a$, then oxide of thickness $t$, then the gate. Put nodes a distance $h$ apart, with node $m$ on the interface and node $g$ on the gate. Let $\phi$ be the potential, $q$ the elementary charge and $n$ the electron density. Balancing the flux around each node gives, per unit gate area,

$$\frac{\epsilon_{si}}h(\phi_0-\phi_1)+\frac{qh}2n_0=0,$$
$$\frac{\epsilon_{si}}h(2\phi_j-\phi_{j-1}-\phi_{j+1})+qhn_j=0,\quad 0<j<m,$$
$$\frac{\epsilon_{si}}h(\phi_m-\phi_{m-1})+\frac{\epsilon_{ox}}h(\phi_m-\phi_{m+1})+\frac{qh}2n_m=0.$$

Oxide nodes obey the second form with $\epsilon_{ox}$ and no charge. Add all the equations. Each inner link appears twice with opposite signs, so the gate link alone survives:

$$\frac{\epsilon_{ox}}h(\phi_g-\phi_{g-1})=qh\left(\tfrac12n_0+n_1+\dots+n_{m-1}+\tfrac12n_m\right).$$

This is Gauss's law, and it holds for any $h$, however coarse. It cannot tell us whether $h$ is fine enough.

The closed solution can. Boltzmann electrons obey $\phi''=(qn_i/\epsilon_{si})e^{\phi/V_T}$, where $n_i$ is the intrinsic density and $V_T=k_BT/q$. Try $\phi=\phi_0-2V_T\ln\cos\beta x$. Then $\phi'=2V_T\beta\tan\beta x$ and $\phi''=2V_T\beta^2/\cos^2\beta x$, while $e^{\phi/V_T}=e^{\phi_0/V_T}/\cos^2\beta x$. The equation holds if $2V_T\beta^2=(qn_i/\epsilon_{si})e^{\phi_0/V_T}$. Equal flux on both sides of the interface fixes $\beta$:

$$2\epsilon_{si}V_T\beta\tan\beta a=\frac{\epsilon_{ox}}t(V_G-\phi_s),\qquad \phi_s=\phi(a).$$

For $a=4$ nm, $t=1$ nm, $V_G=0.65$ V and 300 K, $\beta=0.28826$ nm$^{-1}$, so $\tan\beta a=2.253$. With $\epsilon_{si}=0.1036$ aC/(V nm) the charge per gate is $2(0.1036)(0.025852)(0.28826)(2.253)=0.00348$ aC/nm$^2$, or 0.348 μC/cm$^2$. The discrete charge is too large by 0.20 % at $h=0.25$ nm and by 0.051 % at 0.125 nm. Halving $h$ divides the error by about four, while the balance holds on both meshes.

A Poisson solver thus has two separate settings: the mesh step, which governs the discretization error, and the stopping threshold of the nonlinear iteration, which governs the balance.

## The equations for a fin

A long trigate fin of width $W$ and height $H$ has oxide and gate on its top and two sides. Take no flux through its base. This idealizes the insulator below: even a thick one carries some fringing flux from the foot of the gate. Measure $\phi$ from the value at which the intrinsic level meets the electron quasi-Fermi level. With a midgap gate and no fixed oxide charge, $\phi=V_G$ on the gate. The charge density in silicon is $-q(n+N_A)$, with $N_A$ the density of ionized acceptors and holes left out, so

$$\nabla\cdot(\epsilon\nabla\phi)=q(n+N_A)\ \text{in silicon},\quad 0\ \text{in oxide},\qquad n=n_ie^{\phi/V_T}.$$

By symmetry, solve only one half of the fin, cut at its vertical mirror plane. Use square mesh cells with every material boundary on a grid line. Around each node lies a dual cell whose faces bisect the links to its neighbours. The face on a link lies half in one mesh cell and half in the next. Each half has length $h/2$ and carries the flux density $\epsilon(\phi_j-\phi_i)/h$, so the link coefficient is

$$G_{ij}=\tfrac12(\epsilon_a+\epsilon_b),$$

with zero for a cell outside the domain. That zero imposes the no-flux condition at the base and at the mirror plane. Let $v_i$ be the silicon area in the dual cell: $h^2$ inside, $h^2/2$ on a flat interface, the base or the mirror plane, and $h^2/4$ where two of these lines meet, as at the top corner. Per unit fin length, the equation of each node not on the gate is

$$F_i=\sum_jG_{ij}(\phi_i-\phi_j)+qv_i(n_i^{\rm el}+N_A)=0,\qquad n_i^{\rm el}=n(\phi_i).$$

Sum $F_i$ over any set $S$ of such nodes. Since $G_{ij}=G_{ji}$, links inside $S$ cancel, leaving

$$\sum_{i\in S,\,j\notin S}G_{ij}(\phi_j-\phi_i)=q\sum_{i\in S}v_i(n_i^{\rm el}+N_A)-\sum_{i\in S}F_i.\tag{1}$$

If $S$ holds all free nodes of the half fin, the left side is half the gate charge $Q_G$, and the first term on the right is half the magnitude $Q$ of the fin charge. The imbalance of the half fin is therefore the summed residual. The truncation error does not enter it.

## The iteration and its stopping threshold

Newton's method solves $J\delta=-F$ and adds $\delta$ to $\phi$. Here $J$ is the matrix of the links plus a diagonal $d_i=qv_in_i^{\rm el}/V_T\ge0$. Two properties make damping unnecessary.

First, $Jw\ge0$ implies $w\ge0$. Suppose $w$ had a negative minimum at node $i$. Then $\sum_jG_{ij}(w_i-w_j)\le0$ and $d_iw_i\le0$, with $w=0$ on the gate. Their sum is not negative, so both vanish and every neighbour shares the minimum. Repeating the argument reaches a node linked to the gate, where $G_{ij}(w_i-0)<0$, a contradiction.

Second, $n$ is a convex function of $\phi$, so it lies above its tangent. After one full step,

$$F(\phi+\delta)\ge F(\phi)+J\delta=0$$

at every node. The next correction solves $J\delta=-F\le0$, so it is nowhere positive. From the second step on, the potential can only fall.

It cannot fall past the solution $\phi^*$. That solution exists because $F$ is the gradient of

$$\tfrac12\sum_{\rm links}G_{ij}(\phi_i-\phi_j)^2+q\sum_iv_i(V_Tn_i^{\rm el}+N_A\phi_i),$$

which is strictly convex and grows without limit in every direction, since the links tie all nodes to the gate. The difference $F(\phi)-F(\phi^*)$ equals a matrix like $J$, with non-negative secant slopes on its diagonal, acting on $\phi-\phi^*$. Hence $F(\phi)\ge0$ gives $\phi\ge\phi^*$. The falling sequence has a limit, where $\delta=0$ and so $F=0$; the same secant argument makes the solution unique. This is a statement in exact arithmetic. A start far above $V_G$ may overflow the exponential. The start $\phi=V_G$ everywhere is safe: all link terms vanish, $F\ge0$ already, and the first step also goes down.

The size of the imbalance follows from the same expansion. After a step $\delta$ the linear terms cancel, and

$$F_i=qv_in_i^{\rm old}\left(e^{\delta_i/V_T}-1-\frac{\delta_i}{V_T}\right)\simeq\frac{qv_in_i^{\rm old}}2\left(\frac{\delta_i}{V_T}\right)^2.\tag{2}$$

The last form needs $|\delta_i|\ll V_T$. Every $F_i$ is non-negative, so large residuals cannot hide by cancelling in the sum. After a full Newton step a small total imbalance means small residuals everywhere. This relies on convexity and on undamped steps. If the largest correction was $0.01V_T$, about 0.26 mV at room temperature, the remaining imbalance is at most about $5\times10^{-5}$ of the charge.

Far from the solution the descent is slower. Where the electron term dominates a node's equation, $n(1+\delta/V_T)\simeq0$, so $\delta\simeq-V_T$: each step lowers the potential by one thermal voltage.

## How fine the mesh must be

The central second difference equals $\phi''+(h^2/12)\phi''''$ to leading order. Away from the corner $\phi''=(q/\epsilon_{si})n$ in the undoped film, so the error relative to the local charge is $(h^2/12)n''/n$, with

$$\frac{n''}n=\left(\frac{\phi'}{V_T}\right)^2+\frac{\phi''}{V_T}.$$

Multiply $\phi''=(q/\epsilon_{si})n$ by $\phi'$ and integrate from the centre, where $\phi'=0$ and $n=n_0$. Since $n\phi'=V_Tn'$, this gives $\phi'^2=(2qV_T/\epsilon_{si})(n-n_0)$. When $n_0$ is much smaller than the surface density, $\phi''/V_T\simeq\tfrac12(\phi'/V_T)^2$, and the local error at an inner node close to the surface is

$$\frac{h^2}{12}\cdot\frac32\left(\frac{E_s}{V_T}\right)^2=\frac18\left(\frac{hE_s}{V_T}\right)^2,\tag{3}$$

where $E_s$ is the surface field in silicon. The potential drop across one cell must be small compared with $V_T$. In the film above, $E_s=0.00348/0.1036=0.0336$ V/nm. At $h=0.25$ nm the drop is $0.32V_T$ and (3) gives 1.3 %. This is a local figure for inner nodes, taken with the surface field; at the last inner node the closed solution gives 1.0 %. The interface node has only half a cell of silicon, and its leading local error, relative to its own charge, is $hE_s/(3V_T)$, about 11 % here (9.6 % with the higher terms). That error is first order in $h$, but it acts on a charge that itself shrinks as $h$, so its effect on the total is second order. The total charge, at fixed gate voltage, was wrong by 0.20 %. Doubling the surface field calls for half the step near the interface.

## The top corner of the fin

A sharp corner between two dielectrics obeys a different law. Let $r$ be the distance from the corner and $\theta$ the angle from the diagonal into silicon, so that silicon fills $|\theta|<\pi/4$. Near the corner the bounded charge contributes terms no larger than order $r^2\ln r$, and the leading part of $\phi-\phi_c$ solves Laplace's equation. For the part symmetric about the diagonal, take $Ar^\lambda\cos\lambda\theta$ in silicon and $Br^\lambda\cos\lambda(\pi-\theta)$ in oxide. With $\alpha=\lambda\pi/4$ and $k=\epsilon_{si}/\epsilon_{ox}$, continuity of potential and of normal flux at $\theta=\pi/4$ gives

$$A\cos\alpha=B\cos3\alpha,\qquad -kA\sin\alpha=B\sin3\alpha.$$

Divide the second by the first: $-k\tan\alpha=\tan3\alpha$. With $s=\tan\alpha$, $\tan3\alpha=(3s-s^3)/(1-3s^2)$. Cancelling $s\ne0$ leaves $-k(1-3s^2)=3-s^2$, hence

$$\tan^2\frac{\lambda\pi}4=\frac{k+3}{3k+1}.\tag{4}$$

For $k=1$ there is no corner and $\lambda=1$. For $k\to\infty$ silicon acts as a conductor and $\lambda=2/3$. Here $k=11.7/3.9=3$ and $\lambda=0.839$; a numerical solution of the angular eigenvalue problem gives the same value. The antisymmetric part, with sines for cosines, leads to the inverse of the right side of (4), so its $\lambda$ exceeds 1 for $k>1$ and its field stays finite.

The symmetric field varies as $r^{\lambda-1}$ and diverges weakly. A corner field read from neighbouring nodes should grow by $2^{1-\lambda}=1.118$ per halving of $h$ once the power law dominates. It has no mesh limit. A definite peak field requires the real corner radius in the geometry. The potential at the corner is finite, and so is the charge.

## A worked fin

Take $W=8$ nm, $H=30$ nm, $t=1$ nm of SiO$_2$, $N_A=10^{16}$ cm$^{-3}$, $n_i=10^{10}$ cm$^{-3}$, $V_G=0.65$ V and 300 K. Line charge is in fC/μm, equal to aC/nm.

| $h$ (nm) | $Q_G$ (fC/μm) | $\lvert Q_G/Q-1\rvert$ |
|---|---|---|
| 0.5 | 0.236063 | $4\times10^{-15}$ |
| 0.25 | 0.234387 | $4\times10^{-15}$ |
| 0.125 | 0.233933 | $9\times10^{-15}$ |
| 0.0625 | 0.233815 | $1.5\times10^{-14}$ |

The balance is at rounding level throughout and does not improve with refinement. Equation (1) was also tested on three smaller boxes at $h=0.25$ nm, two of them reaching the interface or the oxide; the largest relative error was $4\times10^{-15}$.

The charge does improve. Its last two changes, $-4.54\times10^{-4}$ and $-1.18\times10^{-4}$, have a ratio of 3.85, an observed order of 1.94. If that order persists, the change still to come is $1.18\times10^{-4}/(3.85-1)=4\times10^{-5}$, and the limit is about 0.23377 fC/μm. Relative to it, the errors are 1.0 % at 0.5 nm, 0.26 % at 0.25 nm and 0.07 % at 0.125 nm. Bilinear finite elements with the same node charges use other links, yet their charge differs from the finite-volume one by only 0.033 % at 0.25 nm and 0.009 % at 0.125 nm.

The iteration behaves as derived. From $\phi=V_G$ at $h=0.25$ nm the imbalance, relative to the fin charge at the same step, is 99.5 % after one step, 90 % after three, and at rounding level after ten. The early charges are far above the final one: after one step the imbalance is about 50 times the final fin charge. The fin centre ends at 0.503 V, nearly six thermal voltages below the start, which accounts for the slow first part. A random start between 0 and $V_G$ on the 0.5 nm mesh reached the same charge in nine steps, falling monotonically after the first.

The potential is 0.549 V at mid-height on the side wall and 0.585 V at the corner, with densities of $1.7\times10^{19}$ and $6.7\times10^{19}$ cm$^{-3}$. The corner field in the oxide, taken along the diagonal link, reads 0.74, 0.91, 1.06 and 1.21 MV/cm on the four meshes. Its last growth factor is 1.146, still above 1.118. The excess dies out closer to the corner: on meshes graded towards it, the factor is 1.126 at $h=0.016$ nm and 1.119 at 0.002 nm. By contrast, the flat side-wall oxide has a field of 1.01 MV/cm.

## A flux that does not match the cells

Suppose the fin charge is instead inferred from one-sided differences in silicon at the interface, summed by the trapezoid rule. Apply (1) to the nodes strictly inside the silicon. Their outward links are the same differences, except that the trapezoid rule adds two half-weighted ones at the corner. These run along the interface. Call them $\Delta_1$ and $\Delta_2$, each the corner potential minus that of a neighbour. For half the fin the excess is $\tfrac12\epsilon_{si}(\Delta_1+\Delta_2)$; for the whole fin it is twice that. The charge $Q_{\rm int}$ on the interface nodes is missed, so

$$Q-Q_{\rm naive}=Q_{\rm int}-\epsilon_{si}(\Delta_1+\Delta_2).$$

At 0.0625 nm, relative to $Q$, this reads $2.77\%-0.27\%=2.49\%$ (from unrounded values). At 0.5 nm it is $20.9\%-1.2\%=19.7\%$. The first term scales as $h$ and the second as $h^\lambda$ near the corner; its observed order is 0.79. The corner term therefore grows relative to the other as $h$ falls. This imbalance does shrink under refinement, but it measures the flux formula. The charge on the same 0.5 nm mesh is wrong by about 1 %, not 20 %.

## What the model leaves out

The following changes are for the same fin at fixed $V_G$ and $h=0.25$ nm.

The largest is confinement. For a flat hard-wall film and a valley of confinement mass $m$, the ratio of subband to classical density is $(\Lambda/W)\sum_ke^{-E_k/k_BT}$, with $\Lambda=h_P/\sqrt{2\pi mk_BT}$, $h_P$ Planck's constant and $E_k=h_P^2k^2/(8mW^2)$, $k=1,2,\dots$ For (100) side walls, with two valleys of mass 0.92 and four of mass 0.19 electron masses, the mean ratio $R$ is 0.496. Restoring the density takes $V_T\ln(1/R)\simeq18$ mV. With the computed gate capacitance of 1.65 fF/μm, the charge falls by about $1.65\times0.018/0.234$, or 13 %. This estimate is too low, because it takes the film as flat. Band bending crowds the classical charge against the interface, where the wave functions vanish. A self-consistent Schrödinger–Poisson solution of the 8 nm double-gate film, with the same masses, hard walls, Boltzmann statistics and gate voltage, lowers its charge by 28 %. For (110) side walls the reduction is about 30 %.

Fermi–Dirac statistics lower the charge by 2.4 %, although the corner density exceeds the effective density of states, $2.7\times10^{19}$ cm$^{-3}$. At 358 K the charge rises by 9 % with the gap held at 1.12 eV, and by about 15 % if the gap narrows by 0.016 eV, as it roughly does in silicon. A 25 nm buried oxide over a substrate held at $\phi=0$ (a midgap contact at zero bias), with the gate resting on the oxide for 10 nm on each side of the fin, raises it by about 0.6 % (0.7 % at $h=0.5$ nm, 0.5 % on meshes graded towards the foot of the gate). If the substrate contact is replaced by a no-flux condition, the rise is about 3 %. Fringing from the foot of the gate thus raises the charge, and the substrate takes back most of that gain. The sign of the net change depends on the substrate: held at $\phi=-0.35$ V, as for p-type silicon near $10^{16}$ cm$^{-3}$ at zero bias with its depletion ignored, it lowers the charge by about 0.8 %. Holes are negligible: $p/n$ is at most about $1.3\times10^{-17}$ in the fin.

The cross-section also assumes a long gate. In a double-gate film without mobile charge, a disturbance from the gate ends decays as $e^{-z/\ell}$, with profile $\cos(x/\ell)$ in silicon and $\sin((a+t-x)/\ell)$ in oxide. Matching potential and flux gives $\epsilon_{si}\tan(a/\ell)\tan(t/\ell)=\epsilon_{ox}$, whose largest root, the slowest decay, is $\ell=4.2$ nm. In the middle of a 20 nm gate, $e^{-10/4.2}\simeq0.09$ of each end's disturbance then remains. This applies below threshold. At $V_G=0.65$ V and low drain bias the mobile electrons screen a small disturbance: in the film above $\ell$ falls to 1.8 nm, and about 0.4 % remains.

Production fins are roughly 5 to 10 nm wide and often taller than 30 nm, with rounded corners. The mean charge here, 0.34 μC/cm$^2$ or $2\times10^{12}$ electrons per cm$^2$, is well below a typical on-state value near $10^{13}$. Real gates use a thicker high-permittivity stack of similar equivalent thickness, because 1 nm of SiO$_2$ leaks: a barrier of 3.1 eV and a mass of 0.4 give a transparency of about $10^{-5}$. Of the assumptions sized here, the classical density moves the charge most at room temperature.

## Choosing the settings

- Start from $\phi=V_G$ and take full Newton steps, as long as holes can be left out, as in this thin, lightly doped fin. With holes the charge is not convex in $\phi$ and the steps need damping: in a film with $a=100$ nm at the same $V_G$, full steps overshoot by volts and take over a hundred iterations at $N_A=10^{18}$ cm$^{-3}$, and overflow at $10^{19}$ cm$^{-3}$. Stop when the largest correction is below $0.01V_T$, or lower if the charge will be differentiated to obtain a capacitance.
- Use the balance, computed from the solver's own links, to detect links that differ between their two directions and unfinished iteration. A wrong coefficient that is the same in both directions passes unseen. Do not use the balance to choose $h$.
- Choose a first $h$ from (3), with $hE_s$ about $0.3V_T$ or less at the highest gate voltage. Then halve $h$ and compare charges. In this fin 0.25 nm gives the charge to about 0.3 %, far inside the confinement correction.
- Do not report the peak field of a sharp corner. Round the corner and resolve its radius.

Most of the figures for the fin are in the numerical output below.

## Calculated quantities

```
fin width 8 nm, height 30 nm, oxide 1 nm, V_G 0.65 V
T 300 K, V_T 25.852 mV, n_i 1.0e+10, N_A 1.0e+16 cm^-3
relative permittivity: silicon 11.7, oxide 3.9
double-gate film: beta 0.28826 nm^-1, charge per gate 0.3478 uC/cm2
  solver relative error: h=0.25 nm 2.02e-03, h=0.125 nm 5.12e-04
h (nm) | nodes | Newton steps | gate charge (fC/um) | balance error | naive error
0.5000 | 693 | 10 | 0.236063 | 4.2e-15 | 0.19720
0.2500 | 2625 | 10 | 0.234387 | 3.7e-15 | 0.10077
0.1250 | 10209 | 10 | 0.233933 | 8.7e-15 | 0.05029
0.0625 | 40257 | 10 | 0.233815 | 1.5e-14 | 0.02491
interface-node charge / fin charge by mesh: 0.20944, 0.10870, 0.05505, 0.02765
corner term / fin charge by mesh: 0.01224, 0.00793, 0.00475, 0.00274
observed order of the corner term 0.793
observed order of the gate charge 1.94, last change -1.18e-04 fC/um
gate charge per perimeter 0.3438 uC/cm2 (perimeter 68 nm)
acceptor charge 3.85e-04 fC/um
fin centre: phi 0.5026 V, n 2.773e+18 cm^-3
side wall, mid-height: phi 0.5492 V, n 1.685e+19 cm^-3
top corner: phi 0.5848 V, n 6.661e+19 cm^-3
largest balance error of three inner boxes, h=0.25 nm: 4.0e-15
balance error after Newton step 1: 9.95e-01, step 3: 9.04e-01, step 10: 3.7e-15
random start: 9 Newton steps to the same charge, monotone after step 1
finite-element / finite-volume charge - 1: h=0.25 nm -3.30e-04, h=0.125 nm -9.20e-05
corner exponent: formula 0.8391, eigenproblem 0.8391
corner oxide field by mesh (MV/cm): 0.735, 0.905, 1.060, 1.214
last growth factor 1.146; pure power law 1.118
gate capacitance 1.6540 fF/um
degeneracy: N_c 2.74e+19 cm^-3, charge change -2.41 %
confinement: density ratio 0.496, threshold shift 18.2 mV, charge change about -12.8 %
buried oxide 25 nm, substrate at 0 V: fin charge change 0.59 %
temperature 358 K: fin charge change 9.1 %
holes: largest p/n in the fin 1.3e-17
side-wall oxide field 1.008 MV/cm; barrier 3.1 eV, mass 0.4 m_e, transparency 1.2e-05
decay length of gate-end disturbance (double-gate film) 4.232 nm
```
